# One-phonon electron energy loss from the dipole to the impact regime

**Result.** An electron hands the momentum $\hbar\mathbf q$ to a harmonic crystal and creates one phonon. Per primitive cell,

$$\frac{d^2\sigma}{d\Omega\,d\omega}=\frac{4\gamma^2}{a_0^2}\sum_\nu\frac{\hbar(n_\nu+1)}{2\omega_\nu}\left|\sum_k\frac{F_k(q)\,e^{-W_k}e^{-i\mathbf q\cdot\boldsymbol\tau_k}\,\mathbf q\cdot\mathbf e_{k\nu}}{q^2\sqrt{M_k}}\right|^2\delta(\omega-\omega_\nu).$$

For rigid atoms (impact regime) $F_k=Z_k-f_k(q)$. For $q\to0$ in an insulator (dipole regime) $F_k\to Z_k^*/\varepsilon_\infty$, the screened Born charge. Among optical modes, the polar longitudinal one then has a lobe proportional to $1/q^2$.

**Conventions.** SI units, $e>0$, $\mathbf q=\mathbf k_i-\mathbf k_f$. Atom $k$ of cell $l$ sits at $\mathbf R_l+\boldsymbol\tau_k+\mathbf u_{lk}$, with

$$\mathbf u_{lk}=\sum_{\mathbf Q\nu}\sqrt{\frac{\hbar}{2NM_k\omega_\nu}}\left(\mathbf e_{k\nu}a_{\mathbf Q\nu}e^{i\mathbf Q\cdot\mathbf R_l}+\text{h.c.}\right),\qquad\sum_k|\mathbf e_{k\nu}|^2=1.$$

$N$ is the number of cells, $n_\nu$ the Bose occupation and $W_k=\tfrac12\langle(\mathbf q\cdot\mathbf u_{lk})^2\rangle$.

**Premises.** First Born approximation, unretarded Coulomb forces, no spin terms, and a final electron speed set equal to the initial one in the prefactor.

## Problem 1. The amplitude of one atom

Show that a rigid spherical atom scatters with the amplitude $2\gamma F/(a_0q^2)$, where $F=Z-f(q)$. Find $F$ for a nucleus $Z$ inside a cloud of $Z-Q$ electrons with density $n(r)=(Z-Q)e^{-r/b}/(4\pi b^2r)$.

**Answer.**
$$F(q)=\frac{Q+Zq^2b^2}{1+q^2b^2}.$$

**Solution.** To first order in the potential energy $V$, the Klein–Gordon equation reads $(\nabla^2+k^2)\psi=(2\gamma m/\hbar^2)V\psi$. The Born amplitude is therefore $-(\gamma m/2\pi\hbar^2)\int e^{i\mathbf q\cdot\mathbf r}V\,d^3r$. The atom has charge density $e[Z\delta(\mathbf r)-n(r)]$, so Poisson's equation gives

$$\int e^{i\mathbf q\cdot\mathbf r}V\,d^3r=-\frac{e^2}{\varepsilon_0q^2}\,[Z-f(q)],\qquad f(q)=\int n\,e^{i\mathbf q\cdot\mathbf r}d^3r .$$

With $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$ the prefactor becomes $2\gamma/(a_0q^2)$. For the stated cloud,

$$f(q)=\frac{Z-Q}{b^2q}\int_0^\infty e^{-r/b}\sin(qr)\,dr=\frac{Z-Q}{1+q^2b^2},$$

and $Z-f$ is the stated $F$. It runs from the net charge number $Q$ at $q=0$ to the nuclear number $Z$ at $qb\to\infty$.

## Problem 2. One phonon in a crystal

Derive the cross section stated at the top for real $F_k$.

**Solution.** The crystal operator is $A=\sum_{lk}F_ke^{i\mathbf q\cdot(\mathbf R_l+\boldsymbol\tau_k+\mathbf u_{lk})}$. Summing over final states and averaging over initial ones gives, per cell,

$$\frac{d^2\sigma}{d\Omega\,d\omega}=\frac{4\gamma^2}{a_0^2q^4}\,\frac1N\int\frac{dt}{2\pi}\,e^{i\omega t}\langle A^\dagger(t)A(0)\rangle .$$

For harmonic motion in thermal equilibrium, Bloch's theorem yields

$$\langle e^{-i\mathbf q\cdot\mathbf u_{lk}(t)}e^{i\mathbf q\cdot\mathbf u_{l'k'}(0)}\rangle=e^{-W_k-W_{k'}}\exp\langle\mathbf q\cdot\mathbf u_{lk}(t)\;\mathbf q\cdot\mathbf u_{l'k'}(0)\rangle .$$

The one-phonon part is the linear term of the last exponential. In it $\mathbf u(0)$ creates a phonon and $\mathbf u(t)$ removes it, which contributes

$$\sum_{\mathbf Q\nu}\frac{\hbar(n_\nu+1)}{2N\omega_\nu\sqrt{M_kM_{k'}}}\,(\mathbf q\cdot\mathbf e_{k\nu})(\mathbf q\cdot\mathbf e_{k'\nu})^*\,e^{i\mathbf Q\cdot(\mathbf R_l-\mathbf R_{l'})-i\omega_\nu t}.$$

The sums over $l$ and $l'$ give $N^2$ if $\mathbf q-\mathbf Q$ is a reciprocal lattice vector, and zero otherwise. The time integral gives $\delta(\omega-\omega_\nu)$. The double sum over $k,k'$ is a squared modulus, and the factors $N^2/(N\cdot N)$ cancel. This is the result.

## Problem 3. The dipole limit

A crystal with two atoms per cell of volume $\Omega_c$ has Born charges $\pm eZ^*$ and electronic permittivity $\varepsilon_\infty$ along a principal axis $x$. Let $\mathbf q$ lie along $x$ and tend to zero. Show that $F_k\to Z_k^*/\varepsilon_\infty$ and that the longitudinal optical mode has

$$\frac{d\sigma_L}{d\Omega}=\frac{4\gamma^2}{a_0^2}\,\frac{\hbar(n_L+1)}{2\omega_L}\,\frac{Z^{*2}}{\varepsilon_\infty^2\,\mu\,q^2},\qquad\omega_L^2=\omega_T^2+\frac{e^2Z^{*2}}{\varepsilon_0\varepsilon_\infty\mu\Omega_c},$$

with the reduced mass $\mu$. Confirm the strength by dielectric theory.

**Solution.** The polarisation is $P=(e/\Omega_c)\sum_kZ_k^*u_k+\varepsilon_0(\varepsilon_\infty-1)E$. A longitudinal wave without free charge has $\varepsilon_0E+P=0$, hence

$$E=-\frac{e}{\varepsilon_0\varepsilon_\infty\Omega_c}\sum_kZ_k^*u_k .$$

The probe feels the total charge density $\varepsilon_0\nabla\cdot E=-iq\,(e/\varepsilon_\infty\Omega_c)\sum_kZ_k^*u_k$. Rigid ions of charge $eF_k$ would give $-iq\,(e/\Omega_c)\sum_kF_ku_k$. Comparison yields $F_k=Z_k^*/\varepsilon_\infty$.

The relative coordinate $u=u_1-u_2$ obeys $\mu\ddot u=-\mu\omega_T^2u+eZ^*E$. Inserting $E$ gives $\omega_L^2$. The optical eigenvector is $e_1=\sqrt{\mu/M_1}$, $e_2=-\sqrt{\mu/M_2}$, so $\sum_kZ_k^*e_k/\sqrt{M_k}=Z^*/\sqrt\mu$. Since $W_k\to0$, the result of Problem 2 becomes the stated lobe.

For the dielectric route, the same equations of motion give $\varepsilon(\omega)=\varepsilon_\infty(\omega_L^2-\omega^2)/(\omega_T^2-\omega^2)$, and the fluctuation–dissipation theorem gives

$$\frac{d^2\sigma}{d\Omega\,d\omega}=\frac{4\gamma^2}{a_0^2q^4}\,\frac{\Omega_c\varepsilon_0\hbar q^2}{\pi e^2}\,(n+1)\,\mathrm{Im}\frac{-1}{\varepsilon(\omega)} .$$

For $\omega>0$ the loss function is $\dfrac{\pi(\omega_L^2-\omega_T^2)}{2\varepsilon_\infty\omega_L}\,\delta(\omega-\omega_L)$. Inserting $\omega_L^2-\omega_T^2$ reproduces the lobe.

## Problem 4. Selection along Γ–K

A honeycomb sheet has lattice constant $a$, bond springs $\alpha$ (along the bond) and $\beta$ (across it, in the plane), with $\alpha>\beta>0$. Let $\mathbf q=(q,0)$ run from Γ to K, $0<q<4\pi/(3a)$, and let one bond point along $y$. Show:

1. With two identical neutral atoms, the TA and LO branches have zero cross section. The other two share the weight
$$(e_{1x}+e_{2x})^2=1\pm\frac{X+Y}{2R},$$
with the upper sign for LA and the lower for TO.
2. With charges $\pm Z^*$ and $T>0$, LO keeps its $1/q^2$ lobe as $q\to0$, while LA and TO stay finite. TA also varies as $1/q^2$, through an amplitude linear in $q$.

**Solution.** *Force matrix.* Put $\phi=qa/2$. The bonds from site 1 to site 2 are $(0,a/\sqrt3)$ and $(\pm a/2,-a/2\sqrt3)$. Both sites can be given the same $x$, so $e^{-i\mathbf q\cdot\boldsymbol\tau_k}$ is a common phase and drops out. Summing the bond matrices with their phases, and writing each $y$ component as $i$ times a new one, gives in the order $(1x,1y,2x,2y)$

$$\Phi=\begin{pmatrix}s+\kappa&0&-X-\kappa&-U\\0&s&U&-Y\\-X-\kappa&U&s+\kappa&0\\-U&-Y&0&s\end{pmatrix},$$

$$s=\tfrac32(\alpha+\beta),\quad X=\beta+\tfrac12(3\alpha+\beta)\cos\phi,\quad Y=\alpha+\tfrac12(\alpha+3\beta)\cos\phi,\quad U=\tfrac{\sqrt3}2(\alpha-\beta)\sin\phi .$$

The term $\kappa=e^2Z^{*2}/(\varepsilon_0\varepsilon_\infty\Omega_c)$ is the force of the longitudinal field of Problem 3, kept at the same value for all $q$ on the line. The values $\omega^2$ are the eigenvalues of $\Phi_{kk'}/\sqrt{M_kM_{k'}}$.

*Part 1.* Inversion about a bond centre exchanges identical atoms and leaves a Born charge tensor unchanged. Both charges are then equal, and since they sum to zero, $\kappa=0$. The matrix splits into two blocks:

- even, $(1,0,1,0)/\sqrt2$ and $(0,1,0,-1)/\sqrt2$: $\begin{pmatrix}s-X&U\\U&s+Y\end{pmatrix}$;
- odd, $(1,0,-1,0)/\sqrt2$ and $(0,1,0,1)/\sqrt2$: $\begin{pmatrix}s+X&-U\\-U&s-Y\end{pmatrix}$.

With $R=\sqrt{(X+Y)^2/4+U^2}$ the frequencies are

$$M\omega^2_{\rm even}=s+\tfrac12(Y-X)\pm R,\qquad M\omega^2_{\rm odd}=s-\tfrac12(Y-X)\pm R .$$

Equal $F$ and $M$ make the amplitude proportional to $e_{1x}+e_{2x}$, which vanishes in the odd block. That block holds TA and LO. In the even block the lower eigenvector has the $x$ weight $\tfrac12[1+(X+Y)/2R]$, and twice this is the stated LA weight. The upper eigenvector has the remainder.

*Part 2.* Reversing $q$ changes the sign of $U$ alone, which equals changing the sign of both $y$ components. By Rellich's theorem the eigenvectors can be followed analytically through $q=0$. The $x$ components are therefore even in $q$ for branches that start along $x$ (LA, LO), and odd for those that start along $y$ (TA, TO).

- LO: the amplitude sum $S=\sum_kF_ke_{kx}/\sqrt{M_k}$ is finite at $q=0$, and $d\sigma/d\Omega\propto S^2/q^2$ is the lobe.
- TO: $S$ is odd in $q$, hence of first or higher order, and $\omega$ is finite, so the cross section stays finite.
- LA: both atoms start with the same displacement and opposite $F$, so $S\propto q^2$. With $(n+1)/\omega\to k_BT/(\hbar\omega^2)\propto1/q^2$ the cross section is finite.
- TA: let both atoms move by $u=1/\sqrt{M_1+M_2}$ along $y$. To first order in $q$ the two $x$ rows of $\Phi$ balance when $u_{1x}-u_{2x}=Uu/(s+\kappa)$. Hence
$$|S_{TA}|\to\frac{Z^*}{\varepsilon_\infty}\,\frac{U}{(s+\kappa)\sqrt{M_1+M_2}},$$
which is linear in $q$. The thermal factor then gives $1/q^2$.

## Problem 5. h-BN versus graphite

Compare the four in-plane branches of the two solids at $q=$ 0.1 and 0.5 of the distance Γ–K, for a 60 keV beam and a crystal at 300 K.

**Model.** Graphite has the compiled lattice constants $a=$ 2.461 Å (Wikipedia) and $c=$ 6.7076 Å (Lebedeva 2016). The spacing of sheets is $c/2$. Everything else about the crystals is assumed:

- aligned sheets, one per cell, without springs between them, and the graphite cell for h-BN too;
- $\alpha=$ 400 N/m and $\beta=$ 150 N/m in both solids;
- $Z^*=$ 2.5 on boron, the opposite on nitrogen, and $\varepsilon_\infty=$ 5;
- the clouds of Problem 1 with $b=$ 0.3 Å, where $Q=\pm Z^*/\varepsilon_\infty$ in h-BN and $Q=0$ in graphite;
- a mean square displacement along $\mathbf q$ of 0.003 Å$^2$ for every atom.

The masses are 12.011 (C), 10.81 (B) and 14.007 (N) amu. The choice of $Q$ makes one function $F_k(q)$ serve both regimes.

**Answer.** Phonon energies are in meV. Cross sections, integrated over each line, are in Å$^2$ per steradian and cell.

| $q$/ΓK | branch | graphite, energy | graphite, $d\sigma/d\Omega$ | h-BN, energy | h-BN, $d\sigma/d\Omega$ |
|---|---|---|---|---|---|
| 0.1 | TA | 13.2 | 0 | 13.2 | 0.00472 |
| 0.1 | LA | 17.1 | 0.00628 | 16.9 | 0.00590 |
| 0.1 | TO | 189 | 2.11 × 10⁻⁷ | 187 | 1.81 × 10⁻⁷ |
| 0.1 | LO | 189 | 0 | 209 | 0.250 |
| 0.5 | TA | 62.8 | 0 | 63.1 | 3.80 × 10⁻⁴ |
| 0.5 | LA | 81.6 | 0.0144 | 80.1 | 0.0132 |
| 0.5 | TO | 179 | 1.73 × 10⁻⁴ | 177 | 1.37 × 10⁻⁴ |
| 0.5 | LO | 171 | 0 | 194 | 0.00934 |

**Solution.** The two wave numbers are 0.170 and 0.851 Å$^{-1}$. At each, $\Phi$ is built with $\kappa=0$ for graphite and $\kappa=$ 206 N/m for h-BN, divided by the masses and diagonalised. A branch is named longitudinal if more than half of its squared eigenvector lies along $x$. Each line then has

$$\frac{d\sigma}{d\Omega}=\frac{4\gamma^2}{a_0^2q^2}\,\frac{\hbar(n_\nu+1)}{2\omega_\nu}\,e^{-2W}\left(\frac{F_1e_{1x}}{\sqrt{M_1}}+\frac{F_2e_{2x}}{\sqrt{M_2}}\right)^2 .$$

The zeros of graphite follow from Problem 4, at any temperature and for any $F$ common to both atoms.

In h-BN the two sites differ in charge, mass and $F$, so the LO line appears. At the smaller $q$ it is 39.8 times as strong as the LA line of graphite. From the smaller to the larger $q$ it falls by a factor of 26.8, where a pure $1/q^2$ law would give 25.0.

The passage between the regimes shows in the factor of nitrogen, $F_N\propto7q^2b^2-Z^*/\varepsilon_\infty$. Its ionic and nuclear parts cancel at

$$q_N=\frac1b\sqrt{\frac{Z^*}{7\varepsilon_\infty}},$$

which is 0.891 Å$^{-1}$, or 0.523 of the distance Γ–K. At this $q$ the one-phonon amplitude of the model h-BN comes from boron alone. Below it the two atoms have $F$ of opposite sign, as in the dipole regime. Above it both have positive $F$, as in the impact regime.